# Franz–Keldysh Absorption and Its Broadened Third-Derivative Limit: test program

```python
# Franz-Keldysh effect at a parabolic direct edge, and its broadened low-field limit.
# Result under test:
#   unbroadened: E^2 eps2 = B sqrt(theta) pi [Ai'(eta)^2 - eta Ai(eta)^2]
#   broadened, weak field: delta eps = Omega^3/(3 E^2) d^3(E^2 eps)/dE^3
# Symbols: E photon energy, x = E - gap + i*Gamma, eta = -x/theta,
#   theta = (e^2 F^2 hbar^2 / 2 mu)^(1/3), Omega = theta/4^(1/3) (both energies),
#   mu reduced mass, F field, Gamma broadening, B strength of the edge,
#   g(x) = resonant part of E^2 eps divided by B (up to a constant).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid
from scipy.special import airy

ROT = np.exp(2j * np.pi / 3)


def g_zero(x):
    return 1j * np.sqrt(np.asarray(x, dtype=complex))


def g_field(x, theta):
    """Complex response; Bi + i Ai is written as a rotated Ai for stability."""
    eta = -np.asarray(x, dtype=complex) / theta
    ai, aip, _, _ = airy(eta)
    rot_ai, rot_aip, _, _ = airy(ROT * eta)
    w = 2 * np.exp(1j * np.pi / 6) * rot_ai
    wp = 2 * np.exp(5j * np.pi / 6) * rot_aip
    return np.pi * np.sqrt(theta) * (aip * wp - eta * ai * w)


def fk_absorption(detuning, theta):
    """Unbroadened E^2 eps2 / B for real detuning E - gap."""
    eta = -np.asarray(detuning, dtype=float) / theta
    ai, aip, _, _ = airy(eta)
    return np.pi * np.sqrt(theta) * (aip**2 - eta * ai**2)


def third_derivative(func, e, h):
    return (func(e + 2*h) - 2*func(e + h) + 2*func(e - h) - func(e - 2*h)) / (2*h**3)


def sinc_grid(half_points, h):
    idx = np.arange(-half_points, half_points + 1)
    d = idx[:, None] - idx[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    minus_second = np.where(d == 0, np.pi**2 / 3, 2 * sign / safe**2) / h**2
    first = np.where(d == 0, 0.0, sign / safe) / h
    return idx * h, minus_second, first


# --- golden-rule prefactor: quantum oscillator against a classical one ---
# units hbar = m = e^2/(eps0 V) = 1
w0 = 1.7
pos, kin, der = sinc_grid(40, 0.2)
_, vec = np.linalg.eigh(0.5 * kin + np.diag(0.5 * w0**2 * pos**2))
p10 = abs(vec[:, 0] @ der @ vec[:, 1])
area_quantum = np.pi * p10**2 / w0**2
w = np.linspace(0, 20, 200001)
area_classical = trapezoid((1 / (w0**2 - w**2 - 0.002j * w)).imag, w)
assert abs(area_quantum / area_classical - 1) < 5e-3

# --- Airy integral used for the joint density of states ---
for eta in (-2.3, 0.0, 1.0):
    direct = quad(lambda s: airy(s)[0]**2, eta, 15, epsabs=1e-13)[0]
    assert abs(np.pi * direct - fk_absorption(-eta, 1.0)) < 1e-9

# --- complex response against diagonalization, units hbar^2/2mu = Gamma = 1 ---
h = 0.25
pos, kin, _ = sinc_grid(240, h)
mid = len(pos) // 2
x_test = np.array([-3, -1, 0, 1, 3]) + 1j


def g_diagonalized(force):
    en, v = np.linalg.eigh(kin + np.diag(force * pos))
    weight = v[mid]**2 / h
    return np.array([-(weight * np.log(en - x)).sum() for x in x_test])


g_box_zero = g_diagonalized(0.0)
dev_diag = 0.0
for force in (0.385, 0.8):
    theta = force**(2 / 3)
    change_box = g_diagonalized(force) - g_box_zero
    change_airy = g_field(x_test, theta) - g_zero(x_test)
    dev = np.max(abs(change_box - change_airy)) / np.max(abs(change_airy))
    dev_diag = max(dev_diag, dev)
assert dev_diag < 1e-3

# --- time integral with the cubic phase (t = u^2) ---
u = np.linspace(1e-5, 6.5, 40001)
dev_time = 0.0
for theta in (0.5, 1.2):
    for x in x_test:
        phase = np.expm1(-1j * theta**3 * u**6 / 12)
        val = simpson(2 * np.exp(1j * x * u**2) * phase / u**2, x=u)
        val *= np.exp(-1j * np.pi / 4) / (2 * np.sqrt(np.pi))
        ref = g_field(x, theta) - g_zero(x)
        dev_time = max(dev_time, abs(val / ref - 1))
assert dev_time < 1e-5

# --- shift by i*Gamma equals Lorentzian convolution of E^2 eps2 ---
grid = np.arange(-15, 400, 0.002)
sharp_change = fk_absorption(grid, 1.0) - np.sqrt(np.maximum(grid, 0))
for e in (-1.0, 0.5, 2.0):
    conv = trapezoid(sharp_change / np.pi / ((grid - e)**2 + 1), grid)
    ref = (g_field(e + 1j, 1.0) - g_zero(e + 1j)).imag
    assert abs(conv - ref) < 2e-4

# --- unbroadened limits: tail below the gap, oscillations above it ---
tail_err = []
for eta in (10.0, 20.0):
    tail = np.exp(-4 * eta**1.5 / 3) / (8 * eta)
    tail_err.append(abs(fk_absorption(-eta, 1.0) / tail - 1))
assert tail_err[1] < 0.02 and tail_err[1] < tail_err[0] / 2
big = np.linspace(20, 24, 400)
osc = fk_absorption(big, 1.0) / np.sqrt(big) - 1
osc_formula = -np.cos(4 * big**1.5 / 3) / (4 * big**1.5)
assert np.max(abs(osc - osc_formula)) < 0.03 * np.max(abs(osc_formula))

# --- damping of the oscillations by broadening ---
x = 20 + 0.3j
smooth = (1 / 12) * (3j / 8) * x**-2.5
osc_size = abs(g_field(x, 1.0) - g_zero(x) - smooth)
damped = np.exp(-2 * 0.3 * np.sqrt(20)) / (4 * 20)
assert abs(osc_size / damped - 1) < 0.03

# --- coefficient of the first correction to the third-derivative law ---
om = 0.07
lead = om**3 / 3 * (3j / 8) * (1j)**-2.5
change = g_field(1j, om * 4**(1 / 3)) - g_zero(1j)
coef = (change / lead - 1) / (om / 1j)**3
assert abs(coef / (-105 / 16) - 1) < 0.02

# --- antiresonant part follows the law with the opposite sign ---
gap_t, e_t, th_t = 4.0, 4.0, 0.6
anti_change = np.conj(g_field(-e_t - gap_t + 1j, th_t) - g_zero(-e_t - gap_t + 1j))
anti_third = third_derivative(lambda e: np.conj(g_zero(-e - gap_t + 1j)), e_t, 0.05)
assert abs(anti_change / (th_t**3 / 12 * anti_third) + 1) < 5e-3

# ================= worked example, energies in eV =================
# Free electron-hole pairs: their Coulomb attraction is left out. With these
# parameters it would bind an exciton by about 5 meV and change the spectra strongly,
# so the numbers illustrate the free-pair formulas and are not estimates for a crystal.
gap, mass_ratio, p_energy, eps_back, gamma = 1.5, 0.06, 10.0, 12.25, 0.010
q, hb, me, e0 = const.e, const.hbar, const.m_e, const.epsilon_0
mu = mass_ratio * me
a_mu = hb**2 / (2 * mu * q)                         # eV m^2
strength_q = (q / e0) * (hb**2 / (me * q)) * p_energy  # eV^3 m^3
B = strength_q / (4 * np.pi) * a_mu**-1.5           # eV^(3/2)

# strength B against an explicit count of k states, in SI units
window = 0.1
radius = 40.3
n = np.arange(-41, 42)
n2 = n**2
count = np.sum(n2[:, None, None] + n2[None, :, None] + n2[None, None, :] < radius**2)
k_max = np.sqrt(2 * mu * window * q) / hb
volume = (2 * np.pi * radius / k_max)**3
p_squared = p_energy * q * me / 2
summed = np.pi * q**2 * hb**2 / (e0 * me**2) * 2 * p_squared * count / volume / q**3
assert abs(summed / (2 / 3 * B * window**1.5) - 1) < 5e-3


def theta_of(field_kv_cm):
    return ((field_kv_cm * 1e5)**2 * a_mu)**(1 / 3)


def eps_zero(e):
    return eps_back + B * g_zero(e - gap + 1j * gamma) / e**2


def delta_full(e, field):
    x = e - gap + 1j * gamma
    return B * (g_field(x, theta_of(field)) - g_zero(x)) / e**2


def delta_third(e, field):
    d3 = third_derivative(lambda s: s**2 * eps_zero(s), e, 5e-5)
    return theta_of(field)**3 / 12 * d3 / e**2


print(f"gap {gap} eV, mu {mass_ratio} m_e, 2|p|^2/m {p_energy} eV")
print(f"background eps {eps_back}, Gamma {gamma*1e3:.1f} meV")
print(f"hbar^2/(2 mu) = {a_mu*1e18:.4f} eV nm^2")
print(f"edge strength B = {B:.4f} eV^(3/2)")
print(f"zero-field broadened eps at gap = {eps_zero(gap):.5f}")

print("At E = gap: F(kV/cm), theta(meV), Omega(meV), Omega/Gamma,")
print("  |d_eps| full, |d_eps| third-derivative, complex relative error,")
print("  estimate 6.5625 (Omega/Gamma)^3")
errors = []
for field in (1, 2, 4, 8, 16):
    th = theta_of(field)
    om = th / 4**(1 / 3)
    full, third = delta_full(gap, field), delta_third(gap, field)
    err = abs(full / third - 1)
    errors.append(err)
    est = 105 / 16 * (om / gamma)**3
    print(f"  {field:3d} {th*1e3:7.3f} {om*1e3:7.3f} {om/gamma:6.3f} "
          f"{abs(full):.4e} {abs(third):.4e} {err:.4f} {est:.4f}")
assert errors[0] < 0.015 and errors[1] < 0.06
assert 3.5 < errors[1] / errors[0] < 4.2      # error grows as F^2
assert errors[-1] > 0.3                       # the law fails in strong field

print("Spectrum at 2 kV/cm: E-gap(meV), full d_eps, third-derivative d_eps (1e-4)")
for det in (-20, -10, -5, 0, 5, 10, 20):
    e = gap + det * 1e-3
    full, third = delta_full(e, 2), delta_third(e, 2)
    assert abs(full - third) < 0.06 * abs(delta_third(gap, 2))
    print(f"  {det:4d}  {full*1e4:.3f}  {third*1e4:.3f}")

simple = theta_of(2)**3 / 12 * third_derivative(eps_zero, gap, 5e-5)
simple_err = abs(simple / delta_third(gap, 2) - 1)
assert simple_err < 0.05
print(f"error of taking E^2 outside the derivative, at gap: {simple_err:.4f}")
anti = abs((-2 * gap + 1j * gamma) / (1j * gamma))**-2.5
print(f"antiresonant/resonant third derivative at gap: {anti:.2e}")

index = np.sqrt(eps_back)
hbar_c_cm = const.hbar * const.c / const.e * 100     # eV cm
strong = 100
th = theta_of(strong)
print(f"Unbroadened absorption at {strong} kV/cm, theta = {th*1e3:.2f} meV, n = {index:.2f}")
print("  E-gap(meV), eta, alpha zero field (1/cm), alpha in field (1/cm)")
for det in (-100, -50, 0, 50, 100):
    d = det * 1e-3
    e = gap + d
    eps2_0 = B * np.sqrt(max(d, 0)) / e**2
    eps2_f = B * float(fk_absorption(d, th)) / e**2
    alpha_0, alpha_f = (e * s / (hbar_c_cm * index) for s in (eps2_0, eps2_f))
    kappa = np.sqrt(eps_back + 1j * eps2_f).imag
    assert abs(2 * e * kappa / hbar_c_cm / alpha_f - 1) < 1e-3
    print(f"  {det:5d} {-d/th:7.3f} {alpha_0:9.1f} {alpha_f:9.1f}")

print(f"largest deviation, diagonalization vs Airy response: {dev_diag:.1e}")
print(f"largest deviation, time integral vs Airy response: {dev_time:.1e}")
print(f"first-correction coefficient, numerical: {coef.real:.3f} (formula {-105/16:.4f})")
print("PASS")
```

Printed output:

```
gap 1.5 eV, mu 0.06 m_e, 2|p|^2/m 10.0 eV
background eps 12.25, Gamma 10.0 meV
hbar^2/(2 mu) = 0.6350 eV nm^2
edge strength B = 2.1684 eV^(3/2)
zero-field broadened eps at gap = 12.18185+0.06815j
At E = gap: F(kV/cm), theta(meV), Omega(meV), Omega/Gamma,
  |d_eps| full, |d_eps| third-derivative, complex relative error,
  estimate 6.5625 (Omega/Gamma)^3
    1   1.852   1.167  0.117 1.9116e-05 1.9123e-05 0.0104 0.0104
    2   2.940   1.852  0.185 7.6059e-05 7.6493e-05 0.0399 0.0417
    4   4.666   2.940  0.294 2.9202e-04 3.0597e-04 0.1303 0.1667
    8   7.407   4.666  0.467 1.0016e-03 1.2239e-03 0.3135 0.6667
   16  11.758   7.407  0.741 2.8779e-03 4.8956e-03 0.5489 2.6670
Spectrum at 2 kV/cm: E-gap(meV), full d_eps, third-derivative d_eps (1e-4)
   -20  0.042+0.097j  0.042+0.096j
   -10  -0.126+0.297j  -0.125+0.301j
    -5  -0.527+0.209j  -0.542+0.213j
     0  -0.559-0.516j  -0.541-0.541j
     5  0.212-0.555j  0.210-0.535j
    10  0.298-0.119j  0.293-0.121j
    20  0.091+0.040j  0.091+0.040j
error of taking E^2 outside the derivative, at gap: 0.0267
antiresonant/resonant third derivative at gap: 6.41e-07
Unbroadened absorption at 100 kV/cm, theta = 39.90 meV, n = 3.50
  E-gap(meV), eta, alpha zero field (1/cm), alpha in field (1/cm)
   -100   2.507       0.0       1.0
    -50   1.253       0.0      48.3
      0  -0.000       0.0     879.8
     50  -1.253    4529.5    4554.1
    100  -2.507    6205.4    6064.1
largest deviation, diagonalization vs Airy response: 9.5e-06
largest deviation, time integral vs Airy response: 1.4e-10
first-correction coefficient, numerical: -6.561 (formula -6.5625)
PASS
```
